# Manganese on the sidewalls of a narrow copper line

A long, straight copper line has a rectangular cross-section of width $w=20$ nm. A fraction $x=0.01$ of its atoms is manganese, dissolved uniformly on the copper lattice. During an anneal at $T=673$ K the manganese moves to the two vertical sidewalls, where it is meant to form a thin liner against the dielectric.

**Data.** Copper is face-centred cubic with lattice parameter $a=0.3615$ nm. The mass densities are 5.4 g/cm³ for MnO and 3.7 g/cm³ for MnSiO₃. These three values are rough, for room temperature. The molar masses of Cu, Mn, O and Si are 63.546, 54.938, 15.999 and 28.085 g/mol.

**Conventions.** An alloy composition in percent means percent of atoms unless weight is named. The dose $\Gamma$ is the number of manganese atoms per unit area of one sidewall. Dimensions are those before the anneal. The line is called tall when its floor and top may be ignored as collectors.

## Part (a): the dose

*Find $\Gamma$ for a tall line when all the manganese reaches the sidewalls in equal shares. Evaluate it, say which area it refers to, and state what happens at half the width.*

**Answer.** The cubic cell of volume $a^3$ holds four atoms, so the atomic density is

$$n=\frac{4}{a^3}=\frac{4}{(0.3615\ \text{nm})^3}=84.67\ \text{nm}^{-3}.$$

Replacing one copper atom in a hundred by manganese is taken to leave $n$ unchanged; part (f) sizes the error. The manganese density is then $nx=0.8467$ nm⁻³.

Take a piece of line of height $h$ and length $L$. It holds $nx\,whL$ manganese atoms. Its two sidewalls have the total area $2hL$ and finally hold $2hL\,\Gamma$ atoms. No atom is lost, so

$$nx\,whL=2hL\,\Gamma .$$

Division by $2hL$ gives

$$\Gamma=\frac{nxw}{2}=\frac{0.8467\times 20}{2}\ \text{nm}^{-2}=8.47\ \text{nm}^{-2},$$

or $8.47\times10^{14}$ cm⁻².

This is the number on each square nanometre of each wall. Seen from the side, the two walls lie one behind the other and together hold 16.93 atoms per nm² of the view. The factor $1/2$ says that each wall receives as many manganese atoms as the nearest 10 nm of metal held at the start. Single atoms may cross the middle of the line, but by symmetry equal numbers do so in both directions on average.

Height and length have cancelled, but the width has not. At half the width, with the same alloy, the dose is halved to 4.23 nm⁻². A narrower line has as much wall per unit length and less metal to supply it. To keep the dose fixed, $x$ must grow as $1/w$.

## Part (b): what the dose amounts to

*Compare $\Gamma$ with the density of atoms in a Cu(111) plane. Find the thickness of the equivalent film of MnO, and of MnSiO₃, if all the manganese enters that compound.*

**Answer.** A (111) plane is a triangular net whose neighbour distance is $d=a/\sqrt2$. The area per atom in such a net is $\sqrt3\,d^2/2=\sqrt3\,a^2/4$. The plane therefore has

$$s=\frac{4}{\sqrt3\,a^2}=17.67\ \text{nm}^{-2},$$

and $\Gamma/s=0.479$. The manganese would fill about half of one close-packed copper plane.

For a compound with one manganese atom per formula unit, let $M$ be the molar mass, $\rho$ the mass density and $N_A$ the Avogadro constant. The volume per manganese atom is $v=M/(\rho N_A)$. A wall area $A$ carries $\Gamma A$ formula units with total volume $\Gamma Av$, so the mean thickness is $\Gamma v$.

For MnO, $M=70.937$ g/mol gives $v=0.0218$ nm³ and

$$\Gamma v=8.47\times0.0218\ \text{nm}=0.18\ \text{nm}.$$

For MnSiO₃, $M=131.020$ g/mol gives $v=0.0588$ nm³ and

$$\Gamma v=8.47\times0.0588\ \text{nm}=0.50\ \text{nm}.$$

The silicate film is thicker because silicon and more oxygen are built in with each manganese atom. Both figures assume that the dielectric supplies these elements.

A rough length for one formula unit is $v^{1/3}$, which is 0.28 nm for MnO and 0.39 nm for MnSiO₃. The oxide film is thinner than one such length, and the silicate film is about 1.3 such lengths thick. A mean thickness this small does not establish that the film is closed: the same atoms could sit in islands with bare wall between them.

## Part (c): two changes of the premise

*(i) The line is 40 nm high and its floor collects as much per unit area as the sidewalls. Find the dose. Then let the top collect as well. (ii) The tall line contains one percent manganese by weight. Find the dose.*

**Answer.** (i) The collecting area is now $(2h+w)L$, while the supply is still $nx\,whL$. Hence

$$\Gamma_{\text{floor}}=\frac{nx\,wh}{2h+w}=\frac{nxw}{2}\,\frac{2h}{2h+w}.$$

The last factor is $80/100$, so the dose falls by 20 percent to 6.77 nm⁻². If the top also collects, the area is $(2h+2w)L$ and the factor becomes $h/(h+w)=40/60$. The dose is then $8.47\times 2/3=5.6$ nm⁻². Both factors tend to 1 when $h\gg w$, which is the condition for calling the line tall.

(ii) In 1 g of alloy there is 0.01 g of manganese and 0.99 g of copper. Division by the molar masses gives the amounts, and the atomic fraction is

$$x=\frac{0.01/54.938}{0.01/54.938+0.99/63.546}=0.01155 .$$

Manganese is the lighter atom, so a given weight contains more atoms. The dose is proportional to $x$ and rises to 9.78 nm⁻².

## Part (d): can all of it leave?

*Each sidewall offers $s$ sites per unit area, with $s$ from part (b). They are counted apart from the interior and are at first filled with copper. A manganese atom that changes places with a copper atom on such a site lowers the energy by $E=0.6$ eV. Manganese atoms do not interact. Find the share of manganese left in the interior at equilibrium, and discuss strong and weak binding.*

**Answer.** By symmetry it is enough to treat one wall and its half of the line. Let there be $S$ wall sites, $B$ interior sites and $N$ manganese atoms, of which $m$ are on the wall. The statistical weight of $m$ is the number of arrangements times the Boltzmann factor:

$$W(m)=\binom{S}{m}\binom{B}{N-m}K^m,\qquad K=e^{E/kT}.$$

Moving one more atom to the wall multiplies the weight by

$$\frac{W(m+1)}{W(m)}=\frac{S-m}{m+1}\;\frac{N-m}{B-N+m+1}\;K .$$

This ratio falls as $m$ grows, so $W$ has a single maximum, where the ratio passes through 1. For large numbers the added ones can be dropped. With the wall coverage $\theta=m/S$ and the interior fraction $x_r=(N-m)/B$, the condition becomes

$$\frac{1-\theta}{\theta}\,\frac{x_r}{1-x_r}\,K=1
\quad\Longrightarrow\quad
\frac{\theta}{1-\theta}=K\,\frac{x_r}{1-x_r}.$$

The second relation is conservation. Since $N=Bx$, we have $Bx_r=Bx-S\theta$, or

$$x_r=x-g\theta,\qquad g=\frac SB=\frac{s}{nw/2}=\frac{17.67}{846.7}=0.02087 .$$

Here $nw/2$ is the number of interior sites per unit wall area. Cross-multiplying the equilibrium condition and inserting $x_r$ gives

$$\theta(1-x+g\theta)=K(x-g\theta)(1-\theta).$$

The left side is $\theta-x\theta+g\theta^2$. The right side is $Kx-Kx\theta-Kg\theta+Kg\theta^2$. Subtracting the left side from the right and collecting powers of $\theta$ gives

$$(K-1)g\,\theta^2-\big[1+(K-1)x+Kg\big]\theta+Kx=0 .$$

To choose the root, call the left side $f(\theta)$ and take $K>1$. Then $f(0)=Kx$ is positive, $f(1)=-(1+g-x)$ is negative, and $f(x/g)=-x/g$ is negative. The parabola opens upward. Its smaller root therefore lies below both 1 and $x/g$, and its larger root lies above both. A coverage above 1 would overfill the wall, and one above $x/g$ would use more manganese than there is. The smaller root is the physical one.

At 673 K, $kT=0.0580$ eV and $K=3.113\times10^4$. The three coefficients have the sizes 649.7, 962.0 and 311.3, so

$$\theta=\frac{962.0-\sqrt{962.0^2-4\times649.7\times311.3}}{2\times649.7}=0.478 .$$

The difference $x-g\theta$ would lose most of its digits here. The equilibrium condition is the better way to the residue. Since $x_r\ll1$,

$$x_r\simeq\frac{1}{K}\,\frac{\theta}{1-\theta}=2.94\times10^{-5}.$$

Relative to the initial fraction 0.01, this is a share of 0.29 percent. For this binding energy, "all" is a good approximation at equilibrium.

**Strong binding.** Let $K\to\infty$. If $x<g$, there are enough wall sites, and $\theta\to x/g$. The share left behind then follows from the last formula:

$$\frac{x_r}{x}\simeq\frac{1}{Kx}\,\frac{x/g}{1-x/g}=\frac{1}{K(g-x)} .$$

It vanishes as $K$ grows. If $x>g$, the wall fills, $\theta\to1$, and the fraction $x-g$ stays in the metal however strong the binding is. The border $x=g$ means $nxw/2=s$. For one percent manganese it lies at

$$w=\frac{2s}{nx}=\frac{2\times17.67}{0.8467}\ \text{nm}\approx42\ \text{nm}.$$

In this one-layer model a wider line cannot deliver its full dose. A growing compound film is a different case, because it makes new places for manganese as long as the reaction can continue.

**Weak binding.** For $E=0$ we have $K=1$. The quadratic term vanishes and $\theta=x/(1+g)=x_r$. The manganese is spread evenly over all sites, and the walls gain no excess over the interior.

## Part (e): how long does it take?

*The diffusivity of manganese at 673 K is taken as $D=0.03$ nm²/s. Treat the walls as perfect sinks. Find the fraction of manganese still in the line after time $t$, its value after one hour, and the time at which 99 percent has left. Then judge the effect of the residue found in part (d).*

**Answer.** Let $y$ run from one wall to the other and let $c(y,t)$ be the manganese concentration, with

$$\frac{\partial c}{\partial t}=D\frac{\partial^2c}{\partial y^2},\qquad c(0,t)=c(w,t)=0,\qquad c(y,0)=c_0 .$$

The functions $\sin(k\pi y/w)$ with integer $k\ge1$ vanish at both walls. The second derivative multiplies each by $-k^2\pi^2/w^2$, so each decays exponentially:

$$c=\sum_k b_k\sin\frac{k\pi y}{w}\,e^{-k^2t/\tau},\qquad \tau=\frac{w^2}{\pi^2D}.$$

The coefficients follow from the flat start:

$$b_k=\frac2w\int_0^w c_0\sin\frac{k\pi y}{w}\,dy=\frac{2c_0}{k\pi}\,(1-\cos k\pi).$$

This is $4c_0/(k\pi)$ for odd $k$ and zero for even $k$. The average of $\sin(k\pi y/w)$ over the width is $2/(k\pi)$ for odd $k$. Multiplying the two factors and dividing by $c_0$ gives the fraction left:

$$R(t)=\sum_{k\ \text{odd}}\frac{8}{\pi^2k^2}\,e^{-k^2t/\tau}.$$

At $t=0$ the sum of $1/k^2$ over odd $k$ is $\pi^2/8$, so $R=1$ as required.

The slowest decay time is

$$\tau=\frac{20^2}{\pi^2\times0.03}\ \text{s}=1351\ \text{s}.$$

The term $k=3$ is smaller than the first by the factor $\tfrac19e^{-8t/\tau}$. After one hour $t/\tau=2.665$, and this factor is below $10^{-9}$. The first term suffices:

$$R(3600\ \text{s})=\frac{8}{\pi^2}\,e^{-2.665}=0.056 .$$

About 5.6 percent has not yet reached a wall. For 99 percent to leave, $R=0.01$, so

$$\frac{8}{\pi^2}e^{-t/\tau}=\frac1{100}
\quad\Longrightarrow\quad
t=\tau\ln\frac{800}{\pi^2}=5938\ \text{s},$$

or 1.65 h. At fixed $D$ this time grows as $w^2$. Halving the width makes the transfer four times faster while it halves the dose.

**Early times.** While $\sqrt{Dt}\ll w/2$, neither wall is affected by the other. Near one wall the solution is $c=c_0\,\text{erf}\big(y/\sqrt{4Dt}\big)$, whose slope at the wall is $c_0/\sqrt{\pi Dt}$. The flux $c_0\sqrt{D/(\pi t)}$, integrated over time, gives $2c_0\sqrt{Dt/\pi}$ per unit wall area. Two walls drain a content $c_0w$, so

$$1-R\simeq\frac4w\sqrt{\frac{Dt}{\pi}} .$$

The loss starts as the square root of time and becomes exponential once the depleted zones meet.

**Effect of the residue.** A wall with finite binding is not a perfect sink. If it is in local equilibrium with the metal beside it, the concentration there rises from zero to the final value $rc_0$, with $r=0.0029$, as the coverage grows. Holding the wall at $rc_0$ from the start overestimates the delay. In that case the fraction left is $r+(1-r)R(t)$. Setting this to 0.01 gives

$$t=\tau\ln\frac{8(1-r)}{\pi^2(0.01-r)}\approx6400\ \text{s}.$$

The true time in this model lies between 5938 s and about 6400 s, so the correction is at most 8 percent. A target below 0.29 percent left could not be reached at all.

## Part (f): which assumptions matter?

*Estimate the change in the dose caused by thermal expansion, by the size of the manganese atoms, and by grain boundaries that cross the line every 20 nm and bind manganese by 0.2 eV. Then compare the model with a real interconnect line.*

**Answer.** *Thermal expansion.* The number of atoms is fixed, but the wall area grows. With a rough linear expansion coefficient of $1.7\times10^{-5}$ K⁻¹ and a rise of 380 K from room temperature, each length of a freely expanding line grows by 0.65 percent. The dose per unit of hot area is then lower by 1.3 percent. A line held by its surroundings expands differently, so this figure only indicates the size of the effect.

*Atomic size.* Assume, for the sake of an estimate, that a manganese atom takes up 20 percent more volume than a copper atom. One percent of such atoms swells the metal by 0.2 percent, and $n$ and $\Gamma$ fall by the same share.

*Grain boundaries.* A boundary across the line has area $wh$. In the spacing $d_g=20$ nm the two sidewalls have area $2hd_g$. The area ratio is $w/(2d_g)=0.5$. Give the boundary one layer of $s$ sites per unit area. Its occupancy at equilibrium is small and close to

$$x_r\,e^{0.2/0.0580}\approx2.94\times10^{-5}\times31=9\times10^{-4}.$$

Its share of all the manganese is this occupancy times $0.5\,g/x$, which comes to 0.10 percent.

That result rests on the weak binding. If the boundaries bound manganese as strongly as the walls do, both would have the same coverage. With the small interior residue ignored, the boundaries would hold $0.5/1.5$, or one third, of the manganese. The wall dose would then fall by a third, to about 5.6 nm⁻².

*The real case.* Copper–manganese alloys are used to make self-forming barriers: manganese migrates to the interface with a silica-based dielectric and reacts there to an oxide or silicate. The width, manganese content and anneal temperature used here are example values for such a line. The binding energy, the diffusivity and the single layer of wall sites are round model parameters, so the residue and the times illustrate the method and do not predict a given process. Part (e) also leaves out diffusion along grain boundaries, which is usually much faster than diffusion through the lattice and can shorten the times. The residue is especially sensitive: it is nearly proportional to $1/K$, which changes by a factor of about 5.6 when the binding energy changes by 0.1 eV.

A real line need not be tall in the sense used here. For a height of twice the width, part (c) gives a loss of 20 percent of the dose to a collecting floor, and of a third to floor and top together. These figures assume that every collecting face takes up the same amount per unit area. If each atom stays on the first face it reaches, the shares need not be equal. The alloy may also be confined to thin seed layers. If a tall line has equal seed layers on its two sidewalls, $xw$ must be replaced by the integral of the manganese fraction across the width. The dose is then proportional to the manganese actually put in. With equal collection per unit area and a height of twice the width, the loss to a collecting floor alone is more than ten times the combined effect of expansion and atomic size estimated above.

Numerical values quoted here were computed with a short program.
